Charge-constrained density fitting: residual cost and long-range potentials

**1. Definitions and conventions**

Atomic units are used. Densities are number densities of electrons, and a potential is the Coulomb potential of such a density with positive sign. It is quoted in Eh/e (hartree per elementary charge). The Coulomb product is

(f|g) = ∫∫ f(r) g(r′)/|r−r′| dr dr′,

without a factor ½. A real density ρ of charge N is replaced by the fit ρ̃ = Σ_P c_P χ_P, with real functions χ_P. Define

J_PQ = (P|Q),  b_P = (P|ρ),  q_P = ∫χ_P dr.

The functions are linearly independent, so J is positive definite, and at least one q_P is nonzero. The error density is err = ρ − ρ̃, and the quantity to be minimized is the Coulomb residual

Δ(c) = (err|err) = (ρ|ρ) − 2c·b + cᵀJc.

Without a constraint, the derivative −2b + 2Jc vanishes at c0 = J⁻¹b. This free fit misses the charge

δ = N − q·c0.

A negative δ means that the fit contains too much charge.

**2. The constrained fit**

To impose q·c = N, make

L = Δ(c) − 2λ(q·c − N)

stationary. The factor 2 only fixes the scale of λ. Differentiation with respect to c gives −2b + 2Jc − 2λq = 0, hence

Jc = b + λq,  c = c0 + λJ⁻¹q.

Multiply the second equation by q and define

C = qᵀJ⁻¹q > 0.

The constraint becomes N = q·c0 + λC, so

λ = δ/C.

This is the minimum: any further allowed change d has q·d = 0, and it alters Δ by 2d·(Jc−b) + dᵀJd = 2λ q·d + dᵀJd = dᵀJd, which is positive for d ≠ 0.

The multiplier has a physical reading. Let g be the fitting-space density with coefficients J⁻¹q. Then

(P|g) = (J J⁻¹q)_P = q_P = ∫χ_P·1 dr.

Seen by every fitting function, the potential of g equals one. Thus g resembles the charge on a conductor held at unit potential, and its total charge C is a capacitance within the fitting space. The constraint adds λg to the fit:

err_con = err_free − λg.

The same equations serve exchange, where a product of real orbitals φ_iφ_j is fitted. One sets b_P = (P|ij) and replaces N by the overlap ∫φ_iφ_j, which is zero for different orthogonal orbitals. Nothing above required ρ to be positive.

**3. The cost in the Coulomb residual**

The free error is orthogonal to the fitting functions, because (P|err_free) = b_P − (Jc0)_P = 0. Therefore (g|err_free) = 0. Also (g|g) = (J⁻¹q)ᵀJ(J⁻¹q) = C. Expanding the constrained error,

Δ_con = (err_free|err_free) − 2λ(g|err_free) + λ²(g|g)
      = Δ_free + λ²C
      = Δ_free + δ²/C.

The residual rises unless δ = 0, in which case the two fits coincide.

The residual is also a field integral, called the field energy below; since the product carries no factor ½, it is twice the electrostatic energy (1/8π)∫|E|² dr. If φ is the potential of err and E = −∇φ, then ∇²φ = −4π err, and integration by parts gives

(err|err) = ∫err φ dr = (1/4π)∫|E|² dr.

The surface term vanishes for a localized error, since φE falls at least as R⁻³ while the surface grows as R². The constraint thus raises the total field energy. If it lowers the energy outside some sphere, it must raise the energy inside by more.

The near potential changes in a definite way too. From (P|err_free) = 0 it follows that

(P|err_con) = −λq_P.

Each fitting function sees no error potential in the free fit, and a uniform offset −λ in the constrained one. The constraint gives up correct averages of the potential, weighted by the fitting functions, for a correct monopole outside. An average with another weight, such as ρ itself, need not be correct even in the free fit.

An implementation should distinguish the residual from the self-energy of the fitted density. Since c0ᵀJ(J⁻¹q) = c0·q = N−δ,

c_conᵀJc_con − c0ᵀJc0 = 2λ(N−δ) + λ²C = 2λN − λδ.

For N ≠ 0 this is first order in δ. The expression

2c·b − cᵀJc = (ρ|ρ) − Δ(c)

has an error quadratic in err for either fit. It is the safer formula for a self-interaction integral when the charge is constrained.

**4. A worked fragment**

The model has two centres, A and B, 2 bohr apart. A doubly occupied orbital is the sum of a normalized s Gaussian of exponent 0.8 bohr⁻² on A and 0.8 times a normalized one of exponent 0.4 bohr⁻² on B; the sum is then normalized as a whole. Its density consists of three Gaussians, one of them between the centres. It is fitted by s Gaussians of exponents 0.6 and 2.4 bohr⁻² on A, and 0.3 and 1.2 bohr⁻² on B. The fitting functions have unit charge, so q_P = 1. This deliberately small set makes the error visible.

The free coefficients sum to 2.05976, so δ = 2 − 2.05976 = −0.05976. With C = 2.7403 bohr,

λ = −0.05976/2.7403 = −0.02181 Eh/e,
δ²/C = 0.003571/2.7403 = 0.001303 Eh = 0.0355 eV.

The residual rises from 0.028026 to 0.029330 Eh, or by 4.7% of its free value. A separate minimization over charge-conserving coefficients, without a multiplier, tests both the coefficients and this rise.

The self-energy cᵀJc changes far more:

2(−0.02181)(2) − (−0.02181)(−0.05976) = −0.0885 Eh.

Direct quadrature of |E|²/4π reproduces both residuals. Inside a sphere of 12 bohr the field energy rises by 0.001601 Eh; outside it falls by 0.000298 Eh. The difference is the rise of 0.001303 Eh. The outer fall is almost all monopole energy: the field δ/r² gives

(1/4π)∫_R^∞ 4πr²(δ²/r⁴) dr = δ²/R = 0.003571/12 = 0.000298 Eh.

**5. When the distant potential of one fragment improves**

Place the origin at the centroid of g, which exists because its charge C is nonzero. Then g has no dipole, and subtracting λg leaves the dipole error μ unchanged. For an error symmetric about the z axis, the potential at distance R and polar angle θ, outside the density, is

φ_free = δ/R + μ cosθ/R² + Q0 P₂(cosθ)/R³ + …
φ_con  =       μ cosθ/R² + Qc P₂(cosθ)/R³ + …

Here P₂(x) = (3x²−1)/2 and Q = ∫err (3z²−r²)/2 dr. The average of P_l² over a sphere is 1/(2l+1), and different l do not mix. The difference of the mean squared errors is therefore

⟨φ_free²⟩ − ⟨φ_con²⟩ = δ²/R² + (Q0²−Qc²)/(5R⁶) + …

If δ ≠ 0, the first term wins at large R, and the constraint improves the sphere average there.

For individual directions, write φ_free = φ_con + λφ_g. The triangle inequality gives |φ_free| ≥ |λφ_g| − |φ_con|, so improvement is assured if |λφ_g| > 2|φ_con|. Outside the density λφ_g ≈ δ/R, while |φ_con| ≤ |μ|/R² + |Qc|/R³ to quadrupole order. Multiplying by R³ gives the sufficient condition

|δ|R² > 2|μ|R + 2|Qc|,

which holds beyond

R_s = [|μ| + √(μ² + 2|δQc|)]/|δ|.

For the model, μ = 0.2241 e bohr and Qc = −0.7419 e bohr², so

R_s = [0.2241 + √(0.0502 + 0.0887)]/0.05976 = 9.99 bohr.

Higher multipoles and the quadrupole of λg are neglected, so this means about 10 bohr. To that order the condition is sufficient, but it is not necessary: a scan of directions from 4 bohr outward found no point where the constrained potential was worse. The scan says nothing about smaller distances, where the offset −λ matters.

At 10 bohr the root-mean-square error falls from 6.12×10⁻³ to 1.34×10⁻³ Eh/e. At 40 bohr it falls from 1.50×10⁻³ to 8.1×10⁻⁵ Eh/e. The free error follows 1/R and the constrained one 1/R², as a remaining dipole requires.

**6. Lattices of separately fitted cells**

Suppose each cell of an extended system is fitted on its own, and the fits are then repeated with spacing a. Without a constraint, distant cells contribute δ/r each. Replacing their sum by an integral over a region of radius L gives the growing part of the potential error at its centre:

chain:          2∫ (δ/r) dr/a = (2δ/a) ln L + constant
square lattice: ∫ (δ/r) 2πr dr/a² = 2πδL/a²
cubic lattice:  ∫ (δ/r) 4πr² dr/a³ = 2πδL²/a³.

A small charge error per cell thus gives an unbounded potential error. Charge conservation in each cell removes this growth at the centre. Away from the centre, a dipole error μ left in each cell can still matter: in a large spherical sample of a cubic lattice it adds a potential 4πμz/(3a³), where z is measured from the centre along the dipole.

With a = 10 bohr, and the bond perpendicular to the chain or sheet, direct lattice sums test the three laws. When the cubic region grows from 125 to 245 bohr, the law predicts a change of

2π(−0.05976)(245²−125²)/1000 = −16.67 Eh/e,

and the sum gives −16.65 Eh/e. The same sum for the constrained fit changes by less than 10⁻⁹ Eh/e; it is this small because, at the centre of a spherical region of a cubic lattice, the dipole terms cancel by inversion and the quadrupole terms by cubic symmetry. For the sheet the constrained change is 1.2×10⁻⁵ Eh/e. The large values of the free fit are potentials of an unneutralized charge error, which is why such a fit cannot be used in a lattice sum.

The constraint does not remove dipoles. In three dimensions their fields fall as r⁻³ while the number of cells in a shell grows as r², so the result depends on the shape of the sample. To find this dependence, compare an oblate spheroid of axis ratio m with a sphere, both centred on a cell. A dipole μ along z in direction θ produces at the centre the field μ(3cos²θ−1)/r³. With x = cosθ and P = μ/a³, the integral over r gives ln R(x), where R(x) is the distance to the surface. Terms independent of x integrate to zero, so the sphere contributes nothing. For the spheroid

ln R(x) = constant − ½ ln(1+s²x²),  s² = m²−1.

Hence the field difference is

E_z = −πP ∫₋₁¹ (3x²−1) ln(1+s²x²) dx
    = −2πP ∫₋₁¹ (1−x²) s²x²/(1+s²x²) dx.

The second line follows by parts, since x³−x vanishes at both limits. Write s²x²/(1+s²x²) = 1 − 1/(1+s²x²) and

(1−x²)/(1+s²x²) = −1/s² + (1+1/s²)/(1+s²x²).

The integral is then 4/3 + 2/s² − 2(1+s²) arctan(s)/s³, so that

E_z = −4πP(N_z − 1/3),  N_z = (1+s²)(s − arctan s)/s³.

For m = 2, N_z = 0.5272. With μ = 0.2241 e bohr this predicts −5.46×10⁻⁴ Eh/(e bohr); the lattice sums give −5.44×10⁻⁴. If such a field matters, the fit also needs correct dipoles, through further constraints or a better fitting set.

**7. Joint fits and the placement of constraints**

The conclusion changes if all fragments are fitted together in the full Coulomb metric. For the functions on one fragment, stationarity now reads (P|err_own) + (P|err_others) = 0. Multiply by (J⁻¹q)_P and sum, with J and q those of the one fragment. If its charge error is e, then

(g|err_own) = q·c0 − q·c = (N−δ) − (N−e) = e−δ.

Therefore

e = δ − (g|err_others).

For equivalent fragments at distances d, keeping only monopoles gives (g|err_others) ≈ CeS with S = Σ1/d, and

e ≈ δ/(1+CS).

The other fragments make a common charge error costly. In a long chain S grows logarithmically, so e decays slowly. As S grows, the potential eS from the others does not diverge; it tends to δ/C = λ. In a finite cubic sample the fragments are not equivalent, and e varies with position. Keeping monopoles, e = δ − Cφ, where φ is the potential of the other errors, and in the continuum limit ∇²φ = −4πe/a³, so ∇²e = (4πC/a³)e. The error therefore decays exponentially inward from the surface, and φ → λ in the interior. A sphere of radius L at potential λ carries the charge λL, so the mean error per cell, 3λa³/(4πL²), falls as L⁻². The continuum equation gives the actual decay rate only if the decay length √(a³/(4πC)) is much longer than a. Dipole errors, neglected here, add charge errors of order μ/a in the surface cells. These have opposite signs on opposite faces and nearly cancel in the mean, but they do not shrink as the sample grows.

Rings with neighbours 20 bohr apart test this, since all their fragments are equivalent. Two fragments have S = 1/20 = 0.05 bohr⁻¹, and

e ≈ −0.05976/(1 + 2.7403×0.05) = −0.0526,

against −0.0527 from the joint fit. With 128 fragments the error is still −0.0254, or 43% of δ. The leading formula gives −0.0253. At this spacing and length, a joint fit alone is a poor substitute for the constraint; lengthening the chain helps only logarithmically. Closer spacing raises CS and reduces the error while the fragments stay well separated. Once their densities approach each other the monopole formula fails, and in this model the error of the 128-fragment ring levels off near −0.011 at spacings of 4 bohr and below.

A single constraint on the total charge is not enough either. Take two distant fragments with equal fitting sets, the first with free error δ and the second fitted without error. A common multiplier λ_t gives

e₁ = δ − λ_tC,  e₂ = −λ_tC.

The condition e₁+e₂ = 0 yields λ_t = δ/(2C), hence e₁ = δ/2 and e₂ = −δ/2. The constraint has moved charge between fragments and spoiled the good one. At a separation of 1000 bohr the calculated errors are −0.02996 and +0.02996 electrons, near the limiting ±0.02988.

The cure is one constraint per fragment. Let q^A contain the charges of the functions on fragment A and zeros elsewhere, and let N_A be its prescribed charge. The same stationarity condition gives

Jc = b + Σ_A λ_A q^A,
Σ_B C_AB λ_B = δ_A,
C_AB = q^A·J⁻¹q^B,  δ_A = N_A − q^A·c0,

where J, b and c0 now belong to the joint fit. The cross term with the free error vanishes as before, so the residual rises by Σ_AB λ_A C_AB λ_B = Σ_A δ_Aλ_A. This presumes that ρ has been divided into parts of known charge. If the N_A are arbitrary, the constraints can impose a wrong charge transfer.

**8. Periodic fits and the G = 0 term**

For a density with Bloch wavevector k in cells of volume V, the Coulomb matrix is a sum over k+G. Separate the term G = 0, with v = 4π/(Vk²). Let f_P = ∫χ_P e^(−ik·r) dr, let n be the same transform of the cell's density, and let a prime mark quantities without this term:

J = J′ + v f* fᵀ,  b = b′ + v f* n.

Define the long-wave charge error e = n − fᵀc. Then Jc = b becomes

J′c = b′ + ve f*,  c = c′ + ve J′⁻¹f*,

with c′ = J′⁻¹b′. Multiply by fᵀ and set C′ = fᵀJ′⁻¹f* and e′ = n − fᵀc′:

n − e = n − e′ + veC′,  so  e = e′/(1+vC′).

The product ve stands where the multiplier stood in Section 2. As k → 0, v diverges, f → q and n → N. If J′ stays positive definite, then

e = O(k²),  ve → λ′ = δ′/C′,  c → c′ + λ′J′⁻¹q,

where δ′ is the limit of e′. This is the constrained fit in the metric without G = 0. A complete periodic Coulomb fit therefore enforces the cell charge by itself in the long-wave limit, and an added constraint changes nothing there. If the G = 0 term is dropped, nothing enforces the charge, and using the coefficients c′ at small k leaves a potential component vδ′ that diverges as k⁻².

For the cubic cell of 10 bohr, dropping G = 0 gives δ′ = −0.1737 electrons, about three times the isolated value, and C′ = 8.921 bohr. Thus λ′ = −0.1737/8.921 = −0.01947 Eh/e. The complete fit has |e| = 1.38×10⁻² electrons at k = 0.1 bohr⁻¹ and 1.55×10⁻⁴ at 0.01 bohr⁻¹. This fall by a factor of 89 is short of a hundredfold, mainly because vC′ is only about 11 at k = 0.1 bohr⁻¹, so the 1 in 1+vC′ still counts. From 0.01 to 0.001 bohr⁻¹, |e| falls a hundredfold to 1.55×10⁻⁶, the predicted k² law. The product v|e| reaches 0.01947 Eh/e at the smallest k, in agreement with |λ′|.

**9. Use in an implementation**

Factor J once, solve for c0 and J⁻¹q, and form C, δ and λ. For many orbital products, J⁻¹q and C are shared, so each constraint costs only one scalar product, q·c0, and a vector update. If q = 0, no fit can change its charge, and the constraint is either empty or impossible.

The constraint is needed when separately fitted pieces enter a long-range sum, or when coefficients fitted without G = 0 are used at small k in a potential that includes this term. For a single fragment it is useful if potentials beyond roughly R_s matter more than the residual. A large δ²/C, compared with the energy accuracy required, signals an inadequate fitting set: the constraint repairs the monopole, not the shape of the density. The numerical output gives the values behind these comparisons.

Table of computed values

```
bond length 2.0 bohr; electrons 2.0
orbital exponents 0.8, 0.4 bohr^-2; mixing 0.8
fit exponents, centre A: [0.6 2.4] bohr^-2
fit exponents, centre B: [0.3 1.2] bohr^-2
orbital overlap 0.315056
density Gaussian charges: [0.932797 0.59699  0.470214] electrons
free coefficients: [0.614603 0.751979 0.112817 0.580362] electrons
constrained coefficients: [0.596212 0.762092 0.029675 0.612021] electrons
missing charge delta -0.05976063 electrons
capacitance C 2.740306 bohr
multiplier lambda -0.02180801 hartree per electron
free residual 0.0280263197 hartree
constrained residual 0.0293295803 hartree
rise, direct 1.303261e-03 hartree
rise, delta^2/C 1.303261e-03 hartree
rise, direct 3.546353e-02 eV
field energy inside 12 bohr, free 0.027707863 hartree
field energy inside, constrained 0.029308841 hartree
field energy outside, free 3.1846e-04 hartree
field energy outside, constrained 2.0739e-05 hartree
centroid of g from centre A 1.722939 bohr
dipole error (both fits) 0.224062 e bohr
quadrupole error free -0.770461 e bohr^2
quadrupole error constrained -0.741934 e bohr^2
rms potential error at 5 bohr: free 1.3348e-02, con 5.9024e-03 Eh/e
rms potential error at 10 bohr: free 6.1245e-03, con 1.3369e-03 Eh/e
rms potential error at 20 bohr: free 3.0058e-03, con 3.2608e-04 Eh/e
rms potential error at 40 bohr: free 1.4962e-03, con 8.1018e-05 Eh/e
safe radius from multipoles 9.99 bohr
largest scanned radius with a worse direction 0.00 bohr
lattice spacing 10.0 bohr
1D growth, radius 2005 to 4005 bohr: free -8.26965e-03, law -8.26967e-03, con 6.9e-09 Eh/e
2D growth, radius 1005 to 2005 bohr: free -3.75379e+00, law -3.75487e+00, con 1.2e-05 Eh/e
3D growth, radius 125 to 245 bohr: free -1.66456e+01, law -1.66716e+01, con -2.7e-10 Eh/e
spheroid depolarization factor 0.527200
spheroid-ball field, sum -5.44102e-04 Eh/(e bohr)
spheroid-ball field, law -5.45861e-04 Eh/(e bohr)
ring neighbour distance 20.0 bohr
ring of 2: charge error -5.267708e-02, leading -5.255922e-02, with quadrupole -5.267855e-02 electrons
ring of 16: charge error -3.358537e-02, leading -3.340519e-02, with quadrupole -3.358758e-02 electrons
ring of 128: charge error -2.541252e-02, leading -2.528060e-02, with quadrupole -2.541418e-02 electrons
distant pair separation 1000 bohr
pair charge errors -2.996242e-02, 2.996242e-02 electrons
periodic fit without G=0: missing charge -1.736828e-01 electrons
periodic C without G=0 8.920901 bohr
periodic multiplier without G=0 -1.946920e-02 Eh/e
k=1e-01 bohr^-1: charge error 1.3836e-02 electrons, times v 1.738745e-02 Eh/e
k=1e-02 bohr^-1: charge error 1.5475e-04 electrons, times v 1.944643e-02 Eh/e
k=1e-03 bohr^-1: charge error 1.5493e-06 electrons, times v 1.946897e-02 Eh/e
k=1e-04 bohr^-1: charge error 1.5493e-08 electrons, times v 1.946919e-02 Eh/e
```
